# Choosing occupation steps in Marzari-Vanderbilt ensemble minimisation of metals: verification in Python

```python
"""Ensemble minimisation of the free energy of a small metal film.

Result under test: at a fixed orbital subspace, moving the occupation matrix f
towards the Fermi-Dirac matrix F(h[f]) always starts downhill in the free energy A,
    dA/dbeta <= -8 kT |F - f|^2,
so a line-searched step lowers A even when levels cross the chemical potential,
while a full step (beta = 1) can be unstable.  Alternating such steps with
preconditioned orbital moves must reach the self-consistent free energy.
Symbols: C plane-wave coefficients (columns = orbitals), psi orbitals on the grid,
f occupation matrix per spin, h subspace Hamiltonian, kt electronic temperature.
Units: eV and nm.  Model: Al(001) film, LDA, smoothed empty-core ions, one k point.
"""
import numpy as np
from scipy import constants as cst
from scipy import fft
from scipy.optimize import brentq
from scipy.special import expit, xlogy

COULOMB = cst.e / (4 * np.pi * cst.epsilon_0) * 1e9          # eV nm
KIN = cst.hbar**2 / (2 * cst.m_e * cst.e) * 1e18             # eV nm^2
BOHR = cst.physical_constants["Bohr radius"][0] * 1e9
HARTREE = cst.physical_constants["Hartree energy in eV"][0]

LATTICE, LAYERS, CELL_LAYERS, VALENCE = 0.405, 5, 9, 3
CORE_RADIUS, SMOOTHING = 0.059, 0.025
KT, CUTOFF, HIGH_CUTOFF, BANDS = 0.1, 80.0, 110.0, 14
K_POINT = (0.25, 0.25)
GRID = (9, 9, 64)
ELECTRONS = LAYERS * VALENCE
SIDE, LENGTH = LATTICE / np.sqrt(2), CELL_LAYERS * LATTICE / 2
VOLUME = SIDE**2 * LENGTH
POINTS = int(np.prod(GRID))
DV = VOLUME / POINTS
rng = np.random.default_rng(7)

MX, MY, MZ = np.meshgrid(*[np.rint(np.fft.fftfreq(n) * n) for n in GRID],
                         indexing="ij")
G2 = (2 * np.pi)**2 * ((MX**2 + MY**2) / SIDE**2 + MZ**2 / LENGTH**2)
G2_SAFE = np.where(G2 > 0, G2, 1.0)
COULOMB_G = np.where(G2 > 0, 4 * np.pi * COULOMB / G2_SAFE, 0.0)


def filter_grid(values, kernel):
    """Multiply a real grid function by a kernel in reciprocal space."""
    return fft.ifftn(fft.fftn(values.reshape(GRID)) * kernel).real.ravel()


structure = sum(np.exp(-2j * np.pi * ((j % 2) * 0.5 * (MX + MY)
                + (j - (LAYERS - 1) / 2) * MZ / CELL_LAYERS))
                for j in range(LAYERS))
ion_g = (-VALENCE * COULOMB_G * np.cos(np.sqrt(G2) * CORE_RADIUS)
         * np.exp(-G2 * SMOOTHING**2 / 2) * structure / VOLUME)
V_ION = fft.ifftn(ion_g).real.ravel() * POINTS


def hxc(n):
    """Hartree plus LDA potential and energy of a density."""
    v_h = filter_grid(n, COULOMB_G)
    d = np.maximum(n, 1e-9)
    rs = (3 / (4 * np.pi * d))**(1 / 3) / BOHR
    ex = -0.75 * (3 / (2 * np.pi))**(2 / 3) / rs
    a, b = (np.log(2) - 1) / (2 * np.pi**2), 20.4562557
    arg = 1 + b / rs + b / rs**2
    ec = a * np.log(arg)
    slope = -a * (b / rs**2 + 2 * b / rs**3) / arg
    v_xc = HARTREE * (4 / 3 * ex + ec - rs / 3 * slope)
    energy = DV * np.sum(0.5 * v_h * n + HARTREE * (ex + ec) * d)
    return v_h + v_xc, energy


def plane_waves(k, cutoff):
    """Grid positions, kinetic energies and difference table of a basis."""
    t = KIN * (2 * np.pi)**2 * (((MX + k[0])**2 + (MY + k[1])**2) / SIDE**2
                                + MZ**2 / LENGTH**2)
    keep = np.flatnonzero(t.ravel() <= cutoff)
    idx = np.array(np.unravel_index(keep, GRID))
    diff = [(i[:, None] - i[None, :]) % n for i, n in zip(idx, GRID)]
    return keep, t.ravel()[keep], np.ravel_multi_index(diff, GRID)


KEEP, KINETIC, TABLE = plane_waves(K_POINT, CUTOFF)


def hamiltonian(potential, kinetic=KINETIC, table=TABLE):
    v_g = fft.fftn(potential.reshape(GRID)).ravel() / POINTS
    return np.diag(kinetic) + v_g[table]


def to_grid(C):
    box = np.zeros((C.shape[1], POINTS), complex)
    box[:, KEEP] = C.T
    psi = fft.ifftn(box.reshape((-1,) + GRID), axes=(1, 2, 3))
    return psi.reshape(-1, POINTS) * POINTS / np.sqrt(VOLUME)


def chemical_potential(levels, electrons, kt):
    def excess(mu):
        return 2 * np.sum(expit((mu - levels) / kt)) - electrons
    return brentq(excess, levels.min() - 50 * kt, levels.max() + 50 * kt,
                  xtol=1e-13)


def trace(a, b):
    return float(np.sum(a * b.T).real)


def subspace(C):
    return to_grid(C), C.conj().T @ (KINETIC[:, None] * C)


def density(f, psi):
    return 2 * np.sum(psi * (f @ psi.conj()), axis=0).real


def free_energy(f, sub, kt=KT):
    """Free energy from its definition, and the total local potential."""
    psi, kin = sub
    n = density(f, psi)
    v, e_hxc = hxc(n)
    occ = np.clip(np.linalg.eigvalsh(f), 0, 1)
    minus_ts = 2 * kt * np.sum(xlogy(occ, occ) + xlogy(1 - occ, 1 - occ))
    return 2 * trace(f, kin) + DV * (V_ION @ n) + e_hxc + minus_ts, V_ION + v


def project(potential, sub):
    psi, kin = sub
    h = kin + DV * psi.conj() @ (potential * psi).T
    return (h + h.conj().T) / 2


def fermi_matrix(h, kt=KT):
    levels, u = np.linalg.eigh(h)
    mu = chemical_potential(levels, ELECTRONS, kt)
    return (u * expit((mu - levels) / kt)) @ u.conj().T


def logit_matrix(f):
    occ, u = np.linalg.eigh(f)
    occ = np.clip(occ, 1e-15, 1 - 1e-15)
    return (u * (np.log(occ) - np.log1p(-occ))) @ u.conj().T


def inner_slopes(f, potential, sub, kt=KT):
    """Target matrix and slopes of A at both ends of the line f -> target.

    Clipping in logit_matrix can make the start slope too shallow if f is saturated.
    """
    h = project(potential, sub)
    target = fermi_matrix(h, kt)
    delta = target - f
    start = 2 * trace(h + kt * logit_matrix(f), delta)
    h_end = project(free_energy(target, sub, kt)[1], sub)
    return target, start, 2 * trace(h_end - h, delta)


def inner_step(f, free, potential, sub):
    """One line-searched occupation update at fixed subspace."""
    target, start, end = inner_slopes(f, potential, sub)
    if start > -1e-9:
        return f, free, potential, target, 0.0
    beta = start / (start - end) if end > 0 else 1.0
    for _ in range(14):
        trial = f + beta * (target - f)
        new, pot = free_energy(trial, sub)
        if new <= free + 1e-4 * beta * start:
            return trial, new, pot, target, beta
        beta /= 2
    return f, free, potential, target, 0.0


def crossings(old, new):
    """Number of old eigenstates whose target occupation moves by over 0.5.

    The count depends on the eigenvectors chosen among degenerate occupations.
    """
    occ, u = np.linalg.eigh(old)
    moved = np.sum(u.conj() * (new @ u), axis=0).real
    return int(np.sum(np.abs(moved - occ) > 0.5))


def orthonormal(C):
    s, u = np.linalg.eigh(C.conj().T @ C)
    return C @ ((u / np.sqrt(s)) @ u.conj().T)


def outside(C, X):
    return X - C @ (C.conj().T @ X)


def orbital_gradient(C, potential):
    r = outside(C, hamiltonian(potential) @ C)
    return r, outside(C, r / (KINETIC[:, None] + 10.0))


def minimise(C, f, inner=4, limit=200):
    """Alternate occupation updates and conjugate orbital moves.

    Crossings are counted only within inner loops, not across orbital moves.
    """
    sub = subspace(C)
    free, pot = free_energy(f, sub)
    history, crossed, move, trial = [free], 0, None, 1.0
    for outer in range(limit):
        old = f if outer == 0 else None
        for _ in range(inner):
            f, free, pot, target, _beta = inner_step(f, free, pot, sub)
            if old is not None:
                crossed += crossings(old, target)
            old = target
        r, z = orbital_gradient(C, pot)
        norm = trace(f, z.conj().T @ r)
        if move is None or outer % 10 == 0:
            move = -z
        else:
            gamma = trace(f, (r - r_old).conj().T @ z) / norm_old
            move = -z + np.clip(gamma, 0, 1) * outside(C, move)
        slope = 4 * trace(f, move.conj().T @ r)
        if slope >= 0:
            move, slope = -z, -4 * norm
        probe = free_energy(f, subspace(orthonormal(C + trial * move)))[0]
        bend = probe - free - trial * slope
        step = -slope * trial**2 / (2 * bend) if bend > 0 else 2 * trial
        step = min(step, 4 * trial)
        r_old, norm_old, accepted = r, norm, False
        for _ in range(14):
            C_new = orthonormal(C + step * move)
            sub_new = subspace(C_new)
            new, pot_new = free_energy(f, sub_new)
            if new <= free + 1e-4 * step * slope:
                C, sub, free, pot, accepted = C_new, sub_new, new, pot_new, True
                break
            step /= 2
        if not accepted:
            move = None
        trial = float(np.clip(step, 0.1, 4.0))
        history.append(free)
        if outer >= 8 and history[-5] - history[-1] < 1e-8:
            break
    return f, sub, np.array(history), crossed


def band_free(levels, n_k=1):
    """Free energy of independent electrons in given levels, per cell."""
    mu = chemical_potential(levels, ELECTRONS * n_k, KT)
    return mu * ELECTRONS - 2 * KT * np.sum(
        np.logaddexp(0, (mu - levels) / KT)) / n_k


def reference_scf(states=30):
    """Independent road: full diagonalisation with mixed potentials."""
    screen = np.where(G2 > 0, 0.6 * G2 / (G2 + 12.0**2), 0.6)
    guess = fft.ifftn(VALENCE * structure * np.exp(-G2 * 0.08**2 / 2)
                      / VOLUME).real.ravel() * POINTS
    v = hxc(guess)[0]
    vs, rs = [], []
    for count in range(1, 101):
        levels, vec = np.linalg.eigh(hamiltonian(V_ION + v))
        mu = chemical_potential(levels, ELECTRONS, KT)
        occ = expit((mu - levels) / KT)
        n = 2 * occ[:states] @ np.abs(to_grid(vec[:, :states]))**2
        v_out, e_hxc = hxc(n)
        res = v_out - v
        error = np.max(np.abs(res))
        if error < 1e-8:
            break
        vs.append(v)
        rs.append(res)
        v_new = v + filter_grid(res, screen)
        if len(vs) > 1:
            dr = np.array([res - x for x in rs[-9:-1]])
            dv = np.array([v - x for x in vs[-9:-1]])
            c = np.linalg.lstsq(dr.T, res, rcond=None)[0]
            v_new -= c @ dv + filter_grid(c @ dr, screen)
        v = v_new
    free = band_free(levels) - DV * (v @ n) + e_hxc
    return free, levels, vec, occ, mu, n, V_ION + v, count, error


# ---- independent reference -------------------------------------------------
(A_ref, levels, vec, occ_ref, mu_ref, n_ref, V_ref,
 scf_count, scf_error) = reference_scf()
assert scf_error < 1e-6
C_ref = vec[:, :BANDS]
sub_ref = subspace(C_ref)
f_ref = np.diag(occ_ref[:BANDS]).astype(complex)

# ---- slopes against finite differences (hot electrons: no saturation) ------
HOT = 100.0
f_hot = fermi_matrix(np.diag(levels[:BANDS]).astype(complex), HOT)
A_hot, V_hot = free_energy(f_hot, sub_ref, HOT)
target, slope0, slope1 = inner_slopes(f_hot, V_hot, sub_ref, HOT)
delta = target - f_hot


def line(beta):
    return free_energy(f_hot + beta * delta, sub_ref, HOT)[0]


eps = 1e-5
fd0 = (line(eps) - line(-eps)) / (2 * eps)
fd1 = (line(1 + eps) - line(1 - eps)) / (2 * eps)
bound = -8 * HOT * np.sum(np.abs(delta)**2)
assert abs(fd0 - slope0) < 1e-4 * (1 + abs(slope0))
assert abs(fd1 - slope1) < 1e-4 * (1 + abs(slope1))
assert fd0 <= bound * (1 - 1e-4)

r_hot, z_hot = orbital_gradient(C_ref, V_hot)
slope_orb = -4 * trace(f_hot, z_hot.conj().T @ r_hot)
fd_orb = (free_energy(f_hot, subspace(orthonormal(C_ref - 1e-4 * z_hot)), HOT)[0]
          - free_energy(f_hot, subspace(orthonormal(C_ref + 1e-4 * z_hot)),
                        HOT)[0]) / 2e-4
assert slope_orb < 0 and abs(fd_orb - slope_orb) < 1e-3 * (1 + abs(slope_orb))

rot = np.linalg.qr(rng.normal(size=(BANDS, BANDS))
                   + 1j * rng.normal(size=(BANDS, BANDS)))[0]
A_rot = free_energy(rot.conj().T @ f_hot @ rot, subspace(C_ref @ rot), HOT)[0]
assert abs(A_rot - A_hot) < 1e-7

# ---- stability of fixed steps at the self-consistent point -----------------


def occupation_map(f):
    v = V_ION + hxc(density(f, sub_ref[0]))[0]
    return fermi_matrix(project(v, sub_ref))


x = rng.normal(size=(BANDS, BANDS)) + 1j * rng.normal(size=(BANDS, BANDS))
x = x + x.conj().T
x -= np.eye(BANDS) * np.trace(x) / BANDS
x /= np.linalg.norm(x)
for _ in range(80):
    y = (occupation_map(f_ref + 1e-6 * x) - occupation_map(f_ref - 1e-6 * x)) / 2e-6
    lam = trace(x, y)
    x = y / np.linalg.norm(y)
beta_limit = 2 / (1 - lam)
growth = {}
for factor in (0.8, 1.25):
    f = f_ref + 1e-5 * x
    for _ in range(10):
        f = f + factor * beta_limit * (occupation_map(f) - f)
    growth[factor] = np.linalg.norm(f - f_ref) / 1e-5
assert lam < -1
assert growth[0.8] < 0.1 and growth[1.25] > 10

# ---- bad start: electrons pushed to one side, partly into the vacuum -------
lowest = np.argsort(KINETIC, kind="stable")[:BANDS]
C0 = np.zeros((len(KEEP), BANDS), complex)
C0[lowest, np.arange(BANDS)] = 1.0
noise = rng.normal(size=C0.shape) + 1j * rng.normal(size=C0.shape)
C0 = orthonormal(C0 + 0.1 * noise / (1 + KINETIC[:, None] / 10.0))
sub0 = subspace(C0)
z_fraction = np.broadcast_to(np.arange(GRID[2]) / GRID[2], GRID).ravel()
TILT = 50.0
f0 = fermi_matrix(project(TILT * np.sin(2 * np.pi * z_fraction), sub0))
A0, V0 = free_energy(f0, sub0)

STEPS = 12
f, free, pot, old = f0, A0, V0, f0
searched, searched_cross, betas = [A0], 0, []
for _ in range(STEPS):
    f, free, pot, target, beta = inner_step(f, free, pot, sub0)
    searched_cross += crossings(old, target)
    old = target
    searched.append(free)
    betas.append(beta)
f, pot = f0, V0
full, full_cross = [A0], 0
for _ in range(STEPS):
    target = fermi_matrix(project(pot, sub0))
    full_cross += crossings(f, target)
    f = target
    free, pot = free_energy(f, sub0)
    full.append(free)
searched, full = np.array(searched), np.array(full)
assert searched_cross >= 1
assert np.all(np.diff(searched) < 0)
assert np.max(np.diff(full)) > 0 and full[-1] > searched[-1]

# ---- complete minimisation against the reference ---------------------------
f_end, sub_end, history, total_cross = minimise(C0, f0)
A_end = history[-1]
n_end = density(f_end, sub_end[0])
density_error = DV * np.sum(np.abs(n_end - n_ref)) / ELECTRONS
occ_end = np.sort(np.linalg.eigvalsh(f_end))[::-1]
occ_error = np.max(np.abs(occ_end - occ_ref[:BANDS]))
assert abs(A_end - A_ref) < 1e-5
assert density_error < 5e-3 and occ_error < 5e-3

# ---- size of neglected effects, at frozen self-consistent potential --------
mesh_levels = []
for kx in (np.arange(6) + 0.5) / 6 - 0.5:
    for ky in (np.arange(3) + 0.5) / 6:
        _, kin_k, table_k = plane_waves((kx, ky), CUTOFF)
        mesh_levels.append(np.linalg.eigvalsh(hamiltonian(V_ref, kin_k, table_k)))
mesh_shift = (band_free(np.concatenate(mesh_levels), len(mesh_levels))
              - band_free(levels)) / LAYERS
_, kin_h, table_h = plane_waves(K_POINT, HIGH_CUTOFF)
cut_shift = (band_free(np.linalg.eigvalsh(hamiltonian(V_ref, kin_h, table_h)))
             - band_free(levels)) / LAYERS
minus_ts = 2 * KT * np.sum(xlogy(occ_ref, occ_ref)
                           + xlogy(1 - occ_ref, 1 - occ_ref))

print(f"lattice constant {LATTICE} nm; layers {LAYERS}; electrons {ELECTRONS}")
print(f"cell side {SIDE:.4f} nm; cell length {LENGTH:.4f} nm")
print(f"core radius {CORE_RADIUS} nm; smoothing width {SMOOTHING} nm")
print(f"cutoff {CUTOFF:.0f} eV; plane waves {len(KEEP)}; orbitals {BANDS}")
print(f"grid {GRID}; in-plane k point {K_POINT} (reciprocal units)")
print(f"kT {KT} eV = {KT * cst.e / cst.k:.0f} K; kT at 300 K "
      f"{300 * cst.k / cst.e:.4f} eV")
print(f"reference: {scf_count} diagonalisations, potential error {scf_error:.1e} eV")
print(f"reference free energy {A_ref:.6f} eV per cell")
for i in range(5, 11):
    print(f"level {i + 1}: {levels[i] - mu_ref:+.4f} eV from mu, "
          f"occupation {occ_ref[i]:.5f}")
print(f"occupation of highest kept orbital {occ_ref[BANDS - 1]:.1e}")
print(f"slope test temperature {HOT:.0f} eV")
print(f"slope at beta=0: formula {slope0:.4f}, difference {fd0:.4f} eV")
print(f"upper bound on that slope {bound:.4f} eV")
print(f"slope at beta=1: formula {slope1:.4f}, difference {fd1:.4f} eV")
print(f"orbital slope: formula {slope_orb:.4f}, difference {fd_orb:.4f} eV")
print(f"change of A under orbital rotation {abs(A_rot - A_hot):.1e} eV")
print(f"most negative response eigenvalue {lam:.3f}")
print(f"largest stable fixed step {beta_limit:.4f}")
print(f"error ratio after 10 steps at 0.80 of limit {growth[0.8]:.2e}")
print(f"error ratio after 10 steps at 1.25 of limit {growth[1.25]:.2e}")
print(f"start: tilt amplitude {TILT:.0f} eV; A - A_ref {A0 - A_ref:.3f} eV")
print("fixed start subspace, A - A_ref in eV:")
for i in (1, 2, 3, 4, 6, 11, 12):
    print(f"  step {i}: line search {searched[i] - A_ref:.4f}, "
          f"full step {full[i] - A_ref:.4f}")
print(f"first three searched beta {betas[0]:.4f} {betas[1]:.4f} {betas[2]:.4f}")
print(f"level crossings in {STEPS} steps: line search {searched_cross}, "
      f"full {full_cross}")
print(f"full steps that raised A: {int(np.sum(np.diff(full) > 0))} of {STEPS}")
print("complete minimisation, A - A_ref in eV:")
for i in (1, 2, 5, 10, 20, 40):
    if i < len(history):
        print(f"  outer iteration {i}: {history[i] - A_ref:.3e}")
print(f"outer iterations {len(history) - 1}; level crossings {total_cross}")
print(f"final free energy {A_end:.6f} eV; A - A_ref {A_end - A_ref:.1e} eV")
print(f"density error {density_error:.1e} of all electrons; "
      f"largest occupation error {occ_error:.1e}")
print(f"6x6 k mesh shift {1000 * mesh_shift:.1f} meV/atom (frozen potential)")
print(f"cutoff {HIGH_CUTOFF:.0f} eV shift {1000 * cut_shift:.1f} meV/atom "
      "(frozen potential)")
print(f"entropy term -TS {1000 * minus_ts / LAYERS:.2f} meV/atom")
print("tests ok")
```

Output:

```
lattice constant 0.405 nm; layers 5; electrons 15
cell side 0.2864 nm; cell length 1.8225 nm
core radius 0.059 nm; smoothing width 0.025 nm
cutoff 80 eV; plane waves 247; orbitals 14
grid (9, 9, 64); in-plane k point (0.25, 0.25) (reciprocal units)
kT 0.1 eV = 1160 K; kT at 300 K 0.0259 eV
reference: 24 diagonalisations, potential error 2.2e-09 eV
reference free energy -738.402828 eV per cell
level 6: -0.7876 eV from mu, occupation 0.99962
level 7: -0.1345 eV from mu, occupation 0.79328
level 8: +0.0179 eV from mu, occupation 0.45531
level 9: +0.1089 eV from mu, occupation 0.25172
level 10: +0.9578 eV from mu, occupation 0.00007
level 11: +1.5551 eV from mu, occupation 0.00000
occupation of highest kept orbital 5.9e-17
slope test temperature 100 eV
slope at beta=0: formula -0.8482, difference -0.8482 eV
upper bound on that slope -0.8430 eV
slope at beta=1: formula 0.2518, difference 0.2518 eV
orbital slope: formula -4.5185, difference -4.5185 eV
change of A under orbital rotation 0.0e+00 eV
most negative response eigenvalue -51.084
largest stable fixed step 0.0384
error ratio after 10 steps at 0.80 of limit 6.23e-03
error ratio after 10 steps at 1.25 of limit 5.80e+01
start: tilt amplitude 50 eV; A - A_ref 1284.750 eV
fixed start subspace, A - A_ref in eV:
  step 1: line search 500.5976, full step 319.4059
  step 2: line search 260.0812, full step 476.9983
  step 3: line search 164.8237, full step 507.9284
  step 4: line search 138.2460, full step 482.1670
  step 6: line search 133.2673, full step 482.0838
  step 11: line search 130.6915, full step 509.1596
  step 12: line search 130.6325, full step 482.0819
first three searched beta 0.4716 0.5277 0.6653
level crossings in 12 steps: line search 12, full 99
full steps that raised A: 6 of 12
complete minimisation, A - A_ref in eV:
  outer iteration 1: 4.756e+01
  outer iteration 2: 9.120e+00
  outer iteration 5: 2.039e+00
  outer iteration 10: 2.453e-01
  outer iteration 20: 4.499e-03
  outer iteration 40: 4.522e-06
outer iterations 64; level crossings 45
final free energy -738.402828 eV; A - A_ref 6.6e-09 eV
density error 2.0e-07 of all electrons; largest occupation error 4.1e-08
6x6 k mesh shift -1178.9 meV/atom (frozen potential)
cutoff 110 eV shift -133.4 meV/atom (frozen potential)
entropy term -TS -70.68 meV/atom
tests ok
```
